**Strong-coupling polaron mass from a moving polarisation well**

The program tests the field mass M_field = 16 α⁴ m/(81π²) for the Gaussian density of lowest static energy, where α is the Fröhlich coupling and m the band mass. At α = 10 it asserts that the reaction force of driven lattice oscillators during a slow acceleration agrees with the formula within 1%; the output is 200.28 against 200.14. It also minimises over anisotropic moving Gaussians and asserts that their relaxation energy grows nearly as the fourth power of the speed. For two carriers with rough KCl-like parameters, the energy minimum and the mass are recomputed from real-space fields in eV and nm and compared with the formulas. Explicit mode sums confirm the energy −αħω and the mass m(1 + α/6) of a competing trial state. A self-consistent radial solution gives the coefficient 0.0227 for the unrestricted density, against 0.0200 for the Gaussian. The electron is coupled too weakly for the strong-coupling formula. The hole is too compact for a continuum, and even within the continuum model its coupling is too weak for the formula to give a reliable mass: at α ≈ 9.75 the total mass m + M_field is 182 m, whereas Feynman's variational method, which the program does not compute, gives about 98 m.

## Numerical check

```python
# Landau-Pekar polaron: mass carried by a slowly moving polarisation well.
# Result under test: for the Gaussian density that minimises the static energy,
#     M_field / m = 16 alpha^4 / (81 pi^2),
# to which the electron adds its own band mass m.
# Symbols: alpha = Froehlich coupling, m = band mass, omega = LO frequency,
# lam = inverse Gaussian radius, density n = (lam^2/pi)^(3/2) exp(-lam^2 r^2),
# kappa = 1/eps_inf - 1/eps_0.  "Polaron units" means hbar = m = omega = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy.special import gammainc, gammaincc

pi = np.pi
COULOMB = const.e / (4 * pi * const.epsilon_0) * 1e9            # eV nm
HBAR2_ME = const.hbar**2 / const.m_e / const.e * 1e18           # eV nm^2


def mass_formula(alpha):
    return 16 * alpha**4 / (81 * pi**2)


def lam_formula(alpha):
    return 2 * alpha / (3 * np.sqrt(pi))


def gauss_nodes(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


# ---------- static energy and mass by real-space quadrature (eV, nm) ----------
def radial_integral(f, lam):
    cut = 8 / lam
    return (quad(f, 0, cut, epsabs=0, epsrel=1e-11, limit=200)[0]
            + quad(f, cut, np.inf, epsabs=0, epsrel=1e-10)[0])


def density(r, lam):
    return (lam**2 / pi)**1.5 * np.exp(-(lam * r)**2)


def enclosed(r, lam):
    return gammainc(1.5, (lam * r)**2)


def static_energy(lam, mass, kappa):
    # |grad psi|^2 = lam^4 r^2 n for psi = sqrt(n)
    grad2 = quad(lambda r: 4 * pi * r**4 * lam**4 * density(r, lam),
                 0, 8 / lam, epsabs=0, epsrel=1e-11)[0]
    field2 = radial_integral(lambda r: (enclosed(r, lam) / r)**2, lam)
    kinetic = 0.5 * HBAR2_ME / mass * grad2
    return kinetic - 0.5 * kappa * COULOMB * field2


def gradient_norm(lam):
    # integral of |grad D|^2 for a radial field D, charge counted in units of e
    def f(r):
        d = enclosed(r, lam) / (4 * pi * r**2)
        slope = density(r, lam) - 2 * d / r
        return 4 * pi * r**2 * (slope**2 + 2 * d**2 / r**2)
    return radial_integral(f, lam)


# ---------- reaction force of driven lattice oscillators (polaron units) ------
def reaction_force_ratio(alpha, duration=120.0, mid_speed=0.002, dt=0.04):
    lam = lam_formula(alpha)
    k, wk = gauss_nodes(0, 8 * lam, 48)
    mu, wm = gauss_nodes(0, 1, 14)
    kz = k[:, None] * mu[None, :]
    weight = (2 * wk[:, None] * wm[None, :]
              * np.exp(-k**2 / (2 * lam**2))[:, None])
    acc = 4 * mid_speed / duration                  # peak acceleration

    def position(t):
        return acc * (t**2 / 4 - duration**2 / (8 * pi**2)
                      * (1 - np.cos(2 * pi * t / duration)))

    def source(t):
        return np.exp(-1j * kz * position(t))

    q = np.ones_like(kz, dtype=complex)
    p = np.zeros_like(q)
    steps = int(round(duration / 2 / dt))
    for i in range(steps):
        t = i * dt
        s0, s1, s2 = source(t), source(t + dt / 2), source(t + dt)
        a1, b1 = p, s0 - q
        a2, b2 = p + dt / 2 * b1, s1 - q - dt / 2 * a1
        a3, b3 = p + dt / 2 * b2, s1 - q - dt / 2 * a2
        a4, b4 = p + dt * b3, s2 - q - dt * a3
        q = q + dt / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        p = p + dt / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
    phase = source(steps * dt)
    force = (np.sqrt(2) * alpha / pi
             * np.sum(weight * np.real(-1j * kz * np.conj(q) * phase)))
    return -force / acc                            # inertia felt at the peak


# ---------- energy minus v*momentum with an adjustable anisotropic Gaussian ---
def moving_function(widths, alpha, v):
    lx, lz = widths
    k, wk = gauss_nodes(0, 8 * lam_formula(alpha), 60)
    mu, wm = gauss_nodes(0, 1, 24)
    K, MU = k[:, None], mu[None, :]
    form2 = np.exp(-K**2 / 2 * (MU**2 / lz**2 + (1 - MU**2) / lx**2))
    well = np.sum(wk[:, None] * wm[None, :] * form2 / (1 - (K * MU * v)**2))
    return (lx**2 / 2 + lz**2 / 4 - v**2 / 2
            - np.sqrt(2) * alpha / pi * well)


def relaxation_gain(alpha, v):
    lam = lam_formula(alpha)
    frozen = moving_function((lam, lam), alpha, v)
    best = minimize(moving_function, (lam, lam), args=(alpha, v),
                    method="Nelder-Mead",
                    options=dict(xatol=1e-8, fatol=1e-13, maxiter=600,
                                 initial_simplex=[[lam, lam],
                                                  [lam * 1.01, lam],
                                                  [lam, lam * 1.01]]))
    return frozen, frozen - best.fun


# ---------- unrestricted static minimiser, lengths in units 1/alpha -----------
def free_minimiser(step=0.02, size=40.0):
    r = step * np.arange(1, int(size / step))
    off = -0.5 / step**2 * np.ones(len(r) - 1)
    u = r * np.exp(-0.5 * (lam_formula(1.0) * r)**2)
    u /= np.sqrt(step * np.sum(u**2))
    old = 0.0
    for _ in range(200):
        c = step * u**2
        inner = np.cumsum(c) - c / 2
        o = c / r
        outer = np.cumsum(o[::-1])[::-1] - o / 2
        phi = inner / r + outer
        diag = 1 / step**2 - np.sqrt(2) * phi
        val, vec = eigh_tridiagonal(diag, off, select="i",
                                    select_range=(0, 0))
        u = vec[:, 0] / np.sqrt(step)
        if abs(val[0] - old) < 1e-11:
            break
        old = val[0]
    else:
        raise AssertionError("self-consistency not reached")
    energy = val[0] + np.sum(step * u**2 * phi) / np.sqrt(2)
    n2 = step * np.sum(u**4 / (4 * pi * r**2))
    p_level = eigh_tridiagonal(diag + 1 / r**2, off, select="i",
                               select_range=(0, 0))[0][0]
    return energy, val[0], 4 * np.sqrt(2) * pi / 3 * n2, p_level - val[0]


# ---------- competing coherent trial state in the frame of the electron -------
def weak_state(alpha, w):
    th, wt = gauss_nodes(0, pi / 2, 100)
    k = np.sqrt(2) * np.tan(th)
    wk = wt * np.sqrt(2) / np.cos(th)**2
    mu, wm = gauss_nodes(-1, 1, 20)
    K, MU = k[:, None], mu[None, :]
    W = np.sqrt(2) * alpha / (2 * pi) * wk[:, None] * wm[None, :]
    g = 1 / (1 - K * MU * w + K**2 / 2)
    momentum = w + np.sum(W * K * MU * g**2)
    energy = w**2 / 2 + np.sum(W * ((1 + K**2 / 2) * g**2 - 2 * g))
    return momentum, energy


# =============================== model tests ==================================
a_test = 10.0
inertia = reaction_force_ratio(a_test)
# 1 %: finite speed and finite duration of the acceleration
assert abs(inertia / mass_formula(a_test) - 1) < 0.01

v1 = 0.03 / lam_formula(a_test)
R0 = moving_function((lam_formula(a_test),) * 2, a_test, 0.0)
R1, gain1 = relaxation_gain(a_test, v1)
R2, gain2 = relaxation_gain(a_test, 2 * v1)
total_mass = 2 * (R0 - (R1 - gain1)) / v1**2
gain_ratio = gain2 / gain1
assert abs(R0 + a_test**2 / (3 * pi)) < 1e-8
assert abs(total_mass / (1 + mass_formula(a_test)) - 1) < 0.01   # v^4 terms
assert abs(gain_ratio / 16 - 1) < 0.08                          # v^6 terms

E_free, eps_free, M_free, gap_free = free_minimiser()
assert E_free < -1 / (3 * pi)
assert abs(eps_free / (3 * E_free) - 1) < 2e-3      # virial theorem, grid error

print("MODEL (polaron units: hbar = m = omega = 1)")
print(f"Gaussian mass coefficient M_field/alpha^4: {mass_formula(1):.5f}")
print(f"unrestricted minimiser, same coefficient: {M_free:.5f}")
print(f"Gaussian energy/alpha^2: {-1/(3*pi):.5f}")
print(f"unrestricted energy/alpha^2: {E_free:.5f}")
print(f"s-p level spacing in frozen well/alpha^2: {gap_free:.4f}")
print(f"test coupling alpha: {a_test:.0f}")
print(f"M_field from formula: {mass_formula(a_test):.2f}")
print(f"M_field from reaction force in time: {inertia:.2f}")
print(f"total mass, relaxed moving Gaussian: {total_mass:.2f}")
print(f"relaxation energy ratio on doubling v: {gain_ratio:.2f}")
print(f"coupling where Gaussian energy = -alpha: {3*pi:.3f}")

# ============================== worked example ================================
eps_inf, eps_0, phonon, lattice, temp = 2.2, 4.8, 0.026, 0.63, 300.0
kappa = 1 / eps_inf - 1 / eps_0
kT = const.k * temp / const.e
occupation = 1 / np.expm1(phonon / kT)
cell_radius = (3 * lattice**3 / (16 * pi))**(1 / 3)   # sphere of volume a^3/4
zone_radius = (24 * pi**2)**(1 / 3) / lattice         # sphere of zone volume
print("ALKALI HALIDE, rough KCl-like values")
print(f"eps_inf {eps_inf}, eps_0 {eps_0}, kappa {kappa:.4f}")
print(f"phonon energy {phonon} eV, lattice constant {lattice} nm")
print(f"thermal energy at {temp:.0f} K: {kT:.4f} eV")
print(f"thermal phonon number per mode: {occupation:.2f}")
print(f"radius of one-cell sphere: {cell_radius:.3f} nm")

for name, mass in (("electron", 0.4), ("heavy hole", 3.0)):
    alpha = kappa * COULOMB * np.sqrt(mass / (2 * HBAR2_ME * phonon))
    length = np.sqrt(HBAR2_ME / (mass * phonon))
    lam_nm = lam_formula(alpha) / length
    # independent minimum and mass, found from the fields in eV and nm
    found = minimize_scalar(static_energy, bounds=(0.3 * lam_nm, 3 * lam_nm),
                            args=(mass, kappa), method="bounded",
                            options=dict(xatol=1e-9))
    energy = -alpha**2 / (3 * pi) * phonon
    assert abs(found.x / lam_nm - 1) < 1e-5
    assert abs(found.fun / energy - 1) < 1e-7
    field_mass = (4 * pi * COULOMB * kappa * gradient_norm(found.x)
                  * HBAR2_ME / (3 * phonon**2))       # in units of m_e
    assert abs(field_mass / (mass * mass_formula(alpha)) - 1) < 1e-4

    p0, e0 = weak_state(alpha, 0.0)
    p1, e1 = weak_state(alpha, 0.02)
    weak_mass = p1**2 / (2 * (e1 - e0))
    assert abs(e0 / alpha + 1) < 1e-8
    assert abs(weak_mass / (1 + alpha / 6) - 1) < 2e-3   # finite velocity

    in_cell = gammainc(1.5, (lam_nm * cell_radius)**2)
    beyond = gammaincc(1.5, zone_radius**2 / (2 * lam_nm**2))
    slow = lam_formula(alpha) * np.sqrt(kT / phonon
                                        / (1 + mass_formula(alpha)))
    print(f"{name.upper()}: band mass {mass} m_e")
    print(f"  alpha: {alpha:.3f}")
    print(f"  Gaussian radius 1/lambda: {1/lam_nm:.3f} nm")
    print(f"  Gaussian energy: {energy:.4f} eV")
    print(f"  M_field/m: {mass_formula(alpha):.2f}")
    print(f"  M_field from field gradients: {field_mass:.2f} m_e")
    print(f"  m + M_field: {mass + field_mass:.2f} m_e")
    print(f"  level spacing/phonon energy: {gap_free*alpha**2:.2f}")
    print(f"  competing trial energy: {e0*phonon:.4f} eV")
    print(f"  competing trial mass: {mass*(1+alpha/6):.2f} m_e")
    print(f"  density inside one cell: {100*in_cell:.2f} %")
    print(f"  mass from waves beyond zone: {100*beyond:.2f} %")
    print(f"  lambda*v_thermal/omega at {temp:.0f} K: {slow:.2f}")

print("all tests passed")
```

It prints:

```
MODEL (polaron units: hbar = m = omega = 1)
Gaussian mass coefficient M_field/alpha^4: 0.02001
unrestricted minimiser, same coefficient: 0.02271
Gaussian energy/alpha^2: -0.10610
unrestricted energy/alpha^2: -0.10852
s-p level spacing in frozen well/alpha^2: 0.1352
test coupling alpha: 10
M_field from formula: 200.14
M_field from reaction force in time: 200.28
total mass, relaxed moving Gaussian: 201.77
relaxation energy ratio on doubling v: 16.38
coupling where Gaussian energy = -alpha: 9.425
ALKALI HALIDE, rough KCl-like values
eps_inf 2.2, eps_0 4.8, kappa 0.2462
phonon energy 0.026 eV, lattice constant 0.63 nm
thermal energy at 300 K: 0.0259 eV
thermal phonon number per mode: 0.58
radius of one-cell sphere: 0.246 nm
ELECTRON: band mass 0.4 m_e
  alpha: 3.562
  Gaussian radius 1/lambda: 2.020 nm
  Gaussian energy: -0.0350 eV
  M_field/m: 3.22
  M_field from field gradients: 1.29 m_e
  m + M_field: 1.69 m_e
  level spacing/phonon energy: 1.71
  competing trial energy: -0.0926 eV
  competing trial mass: 0.64 m_e
  density inside one cell: 0.13 %
  mass from waves beyond zone: 0.00 %
  lambda*v_thermal/omega at 300 K: 0.65
HEAVY HOLE: band mass 3.0 m_e
  alpha: 9.755
  Gaussian radius 1/lambda: 0.269 nm
  Gaussian energy: -0.2625 eV
  M_field/m: 181.26
  M_field from field gradients: 543.79 m_e
  m + M_field: 546.79 m_e
  level spacing/phonon energy: 12.86
  competing trial energy: -0.2536 eV
  competing trial mass: 7.88 m_e
  density inside one cell: 35.65 %
  mass from waves beyond zone: 7.19 %
  lambda*v_thermal/omega at 300 K: 0.27
all tests passed
```
